# Wrinkling of a Porous Low-k Film on an Elastomer: test program

```python
# Result under test: a stiff film (thickness h, plane-strain modulus Ef) on a deep
# soft base (plane-strain modulus Es) wrinkles under in-plane compression at
#   wavelength = 2 pi h (Ef/(3 Es))^(1/3),
#   critical strain = (1/4) (3 Es/Ef)^(2/3),
# and beyond threshold has amplitude A = h sqrt(strain/critical strain - 1).
# k is the wavenumber. Numerical work uses h as length unit and Ef as stress unit.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar

h, Ef, Es = 200e-9, 4e9, 2e6          # m, Pa, Pa
nu_film, nu_base = 0.25, 0.5
applied = 0.005                      # applied compressive strain
ratio = Es / Ef

# ---------- derived formulas ----------
wavelength = 2*np.pi*h*(Ef/(3*Es))**(1/3)
k = 2*np.pi/wavelength
strain_c = 0.25*(3*Es/Ef)**(2/3)
stress_c = Ef*strain_c
amplitude = h*np.sqrt(applied/strain_c - 1)
bend_strain = k**2*amplitude*h/2


def lame(plane_modulus, nu):
    mu = plane_modulus*(1 - nu)/2
    return 2*mu*nu/(1 - 2*nu), mu


def gram(weight, X, Y):
    return X.T @ (weight[:, None]*Y)


def elastic_form(B, D, w, q, lam, mu):
    """Strain-energy matrix for u_x = U(y) sin(qx), u_y = V(y) cos(qx)."""
    UU = q*q*gram(w*(lam + 2*mu), B, B) + gram(w*mu, D, D)
    VV = gram(w*(lam + 2*mu), D, D) + q*q*gram(w*mu, B, B)
    UV = q*gram(w*lam, B, D) - q*gram(w*mu, D, B)
    return np.block([[UU, UV], [UV.T, VV]])


def base_surface_stiffness(modulus, nu):
    """2x2 stiffness (tangential, normal) of a half-space at unit wavenumber."""
    t, wt = np.polynomial.laguerre.laggauss(12)
    z = (t/2)[:, None]                # depth; common factor exp(-z) is in weights
    n = np.arange(5)
    B = z**n
    D = z**n - n*z**np.maximum(n - 1, 0)   # derivative along the upward normal
    lam, mu = lame(modulus, nu)
    K = elastic_form(B, D, wt/2, 1.0, lam, mu)
    s = [0, 5]
    r = [i for i in range(10) if i not in s]
    return K[np.ix_(s, s)] - K[np.ix_(s, r)] @ np.linalg.solve(
        K[np.ix_(r, r)], K[np.ix_(r, s)])


# Base stiffness with no shear traction, for two Poisson ratios
for nu in (0.3, 0.4999):
    S = base_surface_stiffness(1.0, nu)
    free_stiffness = 1/np.linalg.inv(S)[1, 1]
    assert abs(free_stiffness/0.5 - 1) < 1e-6
held_stiffness = base_surface_stiffness(1.0, 0.4999)[1, 1]
assert abs(held_stiffness/0.5 - 1) < 1e-3     # tangentially held surface

# Minimum of the plate load over wavenumber
load = minimize_scalar(lambda q: q*q/12 + ratio/(2*q), bounds=(0.02, 0.5),
                       method="bounded", options={"xatol": 1e-9})
assert abs(2*np.pi*h/load.x/wavelength - 1) < 1e-5
assert abs(load.fun/strain_c - 1) < 1e-8


def continuum_wrinkle(base_ratio, skin=0.05, skin_factor=1.0):
    """Least critical strain of a prestressed 2D elastic film bonded to the base."""
    g, wg = np.polynomial.legendre.leggauss(10)
    y = np.r_[(g + 1)/2*(1 - skin), 1 - skin + (g + 1)/2*skin]
    w = np.r_[wg/2*(1 - skin), wg/2*skin]
    modulus = np.where(y > 1 - skin, skin_factor, 1.0)
    n = np.arange(6)
    B = y[:, None]**n
    D = n*y[:, None]**np.maximum(n - 1, 0)
    lam, mu = lame(modulus, nu_film)
    base = base_surface_stiffness(base_ratio, 0.4999)

    def critical(q):
        K = elastic_form(B, D, w, q, lam, mu)
        K[np.ix_([0, 6], [0, 6])] += q*base
        M = q*q*gram(w*modulus, B, B)
        G = np.block([[M, 0*M], [0*M, M]])
        return 1/eigh(G, K, eigvals_only=True)[-1]

    best = minimize_scalar(critical, bounds=(0.03, 0.4), method="bounded",
                           options={"xatol": 1e-7})
    return 2*np.pi*h/best.x, best.fun


wave_2d, strain_2d = continuum_wrinkle(ratio)
assert abs(wave_2d/wavelength - 1) < 0.01       # plate theory errs by order (kh)^2
assert abs(strain_2d/strain_c - 1) < 0.02
wave_stiff, strain_stiff = continuum_wrinkle(ratio/8)
assert abs(wave_stiff/wave_2d - 2) < 0.02       # cube-root law
assert abs(strain_stiff/strain_2d - 0.25) < 0.005

# Film with a stiff skin: bending stiffness about its own neutral axis
skin_h, skin_E = 10e-9, 12e9
E_layers = np.array([Ef, skin_E])
t_layers = np.array([h - skin_h, skin_h])
mid = np.array([(h - skin_h)/2, h - skin_h/2])
neutral = np.sum(E_layers*t_layers*mid)/np.sum(E_layers*t_layers)
D_skin = np.sum(E_layers*(t_layers**3/12 + t_layers*(mid - neutral)**2))
wave_skin = 2*np.pi*(4*D_skin/Es)**(1/3)
wave_skin_2d, _ = continuum_wrinkle(ratio, skin_h/h, skin_E/Ef)
assert abs(wave_skin_2d/wave_skin - 1) < 0.015
apparent_E = 3*Es*(wave_skin/(2*np.pi*h))**3

# Finite amplitude: many Fourier modes in a fixed box, random start
box = 110e-6/h
modes = np.arange(1, 25)
q = 2*np.pi*modes/box
x = np.arange(256)*box/256
slope = -q*np.sin(np.outer(x, q))
curvature = -q**2*np.cos(np.outer(x, q))


def energy(a):
    s, c = slope @ a, curvature @ a
    excess = applied - 0.5*np.mean(s*s)
    U = 0.5*excess**2 + np.mean(c*c)/24 + np.sum(ratio*q*a*a)/8
    grad = (-excess*(slope.T @ s)/len(x) + curvature.T @ c/(12*len(x))
            + ratio*q*a/4)
    return 1e6*U, 1e6*grad


rng = np.random.default_rng(4)
fit = minimize(energy, 0.05*rng.standard_normal(len(q)), jac=True,
               method="BFGS", options={"gtol": 1e-6, "maxiter": 3000})
size = np.abs(fit.x)
winner = int(np.argmax(size))
wave_modes = 110e-6/modes[winner]
amp_modes = size[winner]*h
assert np.max(np.delete(size, winner)) < 0.01*size[winner]
assert abs(wave_modes/wavelength - 1) < 0.05    # box admits only discrete waves
assert abs(amp_modes/amplitude - 1) < 0.01
bend_modes = np.max(np.abs(curvature @ fit.x))/2
assert abs(bend_modes/bend_strain - 1) < 0.02

# Error of the inferred modulus: first-order rule against random sampling
err_wave, err_h, err_Es = 0.02, 0.01, 0.05
err_E = np.sqrt((3*err_wave)**2 + (3*err_h)**2 + err_Es**2)
r = rng.standard_normal((3, 400000))
sample = (3*Es*(1 + err_Es*r[2])
          * (wavelength*(1 + err_wave*r[0])/(2*np.pi*h*(1 + err_h*r[1])))**3)
err_sampled = np.std(sample)/np.mean(sample)
assert abs(np.mean(sample)/Ef - 1) < 0.01
assert abs(err_sampled/err_E - 1) < 0.03

# Uniaxial test: base widens sideways; film obeys 3D Hooke's law with free top
E_young = Ef*(1 - nu_film**2)
compliance = np.array([[1, -nu_film], [-nu_film, 1]])/E_young
unit_stress = np.linalg.solve(compliance, np.array([-1.0, nu_base]))
uniaxial_c = stress_c/(-unit_stress[0])
assert abs(uniaxial_c*(1 - nu_base*nu_film)/strain_c - 1) < 1e-10
assert applied > uniaxial_c
# After wrinkling the mean stress along the compression stays at -stress_c
side_stress = E_young*nu_base*applied - nu_film*stress_c
# Crude overestimate: it grows as Ef/Es, but the energy release of a sharp crack in
# a bonded film grows roughly as (Ef/Es)^(1/2) and is about 8 times lower here
crack_scale = side_stress**2*h/(2*Es)

surface_tension = 0.05               # N/m, rough total for the surfaces
base_depth = 1e-3                   # m


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Film thickness", h*1e9, "nm")
show("Film plane-strain modulus", Ef/1e9, "GPa")
show("Base plane-strain modulus", Es/1e6, "MPa")
show("Film Poisson ratio", nu_film)
show("Base Poisson ratio", nu_base)
show("Film Young modulus", E_young/1e9, "GPa")
show("Base Young modulus", Es*(1 - nu_base**2)/1e6, "MPa")
show("Modulus ratio Ef/Es", Ef/Es)
show("Ef/(3 Es)", Ef/(3*Es))
show("Cube root of Ef/(3 Es)", (Ef/(3*Es))**(1/3))
show("Wavelength, formula", wavelength*1e6, "um")
show("Wavenumber k", k*1e-6, "1/um")
show("Product kh", k*h)
show("Critical strain, formula", strain_c*100, "%")
show("Critical film stress", stress_c/1e6, "MPa")
show("Critical load per width", stress_c*h, "N/m")
show("Wavelength, 2D continuum", wave_2d*1e6, "um")
show("Critical strain, 2D continuum", strain_2d*100, "%")
show("Wavelength shift, 2D against formula", (wave_2d/wavelength-1)*100, "%", 2)
show("Threshold shift, 2D against formula", (strain_2d/strain_c-1)*100, "%", 2)
show("Wavelength ratio for 8 times Ef/Es, 2D", wave_stiff/wave_2d)
show("Applied strain", applied*100, "%")
show("Amplitude, formula", amplitude*1e9, "nm")
show("Amplitude, many-mode minimum", amp_modes*1e9, "nm")
show("Wavelength, many-mode minimum in 110 um box", wave_modes*1e6, "um")
show("Largest slope kA", k*amplitude, "", 3)
show("Surface bending strain", bend_strain*100, "%", 3)
show("Net tensile strain at crest", (bend_strain-strain_c)*100, "%", 3)
show("Assumed wavelength error", err_wave*100, "%")
show("Assumed thickness error", err_h*100, "%")
show("Assumed base modulus error", err_Es*100, "%")
show("Inferred modulus error, rule", err_E*100, "%", 3)
show("Inferred modulus error, sampled", err_sampled*100, "%", 3)
show("Skin thickness", skin_h*1e9, "nm")
show("Skin plane-strain modulus", skin_E/1e9, "GPa")
show("Wavelength with skin, plate formula", wave_skin*1e6, "um")
show("Wavelength with skin, 2D continuum", wave_skin_2d*1e6, "um")
show("Wavelength change from skin", (wave_skin/wavelength-1)*100, "%", 3)
show("Apparent uniform-film modulus with skin", apparent_E/1e9, "GPa", 3)
show("Rough surface tension", surface_tension, "N/m")
show("Surface tension / critical load", surface_tension/(stress_c*h)*100, "%", 2)
show("Base depth", base_depth*1e3, "mm")
show("k times base depth", k*base_depth, "", 3)
show("Laboratory-frame wavelength, if unchanged along film", wavelength*(1-applied)*1e6, "um")
show("Uniaxial applied threshold", uniaxial_c*100, "%")
show("Mean transverse film tension at applied strain", side_stress/1e6, "MPa", 3)
show("Crude overestimate of crack energy release", crack_scale, "J/m2", 2)
print("checks complete")
```

Running it gives:

```
Film thickness: 200 nm
Film plane-strain modulus: 4 GPa
Base plane-strain modulus: 2 MPa
Film Poisson ratio: 0.25
Base Poisson ratio: 0.5
Film Young modulus: 3.75 GPa
Base Young modulus: 1.5 MPa
Modulus ratio Ef/Es: 2000
Ef/(3 Es): 666.7
Cube root of Ef/(3 Es): 8.736
Wavelength, formula: 10.98 um
Wavenumber k: 0.5724 1/um
Product kh: 0.1145
Critical strain, formula: 0.3276 %
Critical film stress: 13.1 MPa
Critical load per width: 2.621 N/m
Wavelength, 2D continuum: 10.95 um
Critical strain, 2D continuum: 0.3274 %
Wavelength shift, 2D against formula: -0.25 %
Threshold shift, 2D against formula: -0.051 %
Wavelength ratio for 8 times Ef/Es, 2D: 2.004
Applied strain: 0.5 %
Amplitude, formula: 145.1 nm
Amplitude, many-mode minimum: 145.4 nm
Wavelength, many-mode minimum in 110 um box: 11 um
Largest slope kA: 0.083
Surface bending strain: 0.475 %
Net tensile strain at crest: 0.148 %
Assumed wavelength error: 2 %
Assumed thickness error: 1 %
Assumed base modulus error: 5 %
Inferred modulus error, rule: 8.37 %
Inferred modulus error, sampled: 8.37 %
Skin thickness: 10 nm
Skin plane-strain modulus: 12 GPa
Wavelength with skin, plate formula: 11.81 um
Wavelength with skin, 2D continuum: 11.78 um
Wavelength change from skin: 7.62 %
Apparent uniform-film modulus with skin: 4.99 GPa
Rough surface tension: 0.05 N/m
Surface tension / critical load: 1.9 %
Base depth: 1 mm
k times base depth: 572
Laboratory-frame wavelength, if unchanged along film: 10.92 um
Uniaxial applied threshold: 0.3744 %
Mean transverse film tension at applied strain: 6.1 MPa
Crude overestimate of crack energy release: 1.9 J/m2
checks complete
```
